# Polarization energy lost by cutting a charged cluster from its oxide: verification in Python

```python
"""
Result under test: a centred charge q*e in a sphere of radius R loses
    L = q^2 K/(2 R) * (1 - 1/eps),   K = e^2/(4 pi eps0),
when the surrounding infinite continuum of permittivity eps is omitted.
Lengths are in nm, energies in eV, potentials in V; K is in eV nm.
The interior may have any uniform permittivity eps_in.
Further tests cover the sizes of effects outside this simple model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import eval_legendre

K = const.e / (4 * np.pi * const.epsilon_0) * 1e9
R = 1.0
eps = 10.0
eps_electronic = 3.5
temperature = 300.0
thickness = 50.0
carriers_cm3 = 1e17
displacement = 0.3


def loss(radius, permittivity, charge=1):
    return charge**2 * K / (2 * radius) * (1 - 1 / permittivity)


def radial_solution(eps_in, eps_out, charge=1.0, kappa=0.0, n=2000):
    """Finite-volume Poisson solution with r = R*s/(1-s), 0 <= s < 1.

    The free charge is a uniform ball of radius 0.2 nm. The optional
    linear carrier screening acts only outside R. The potential is zero
    at infinity (s = 1), and the interface lies on a grid node.
    """
    h = 1 / n
    nodes = np.arange(n) * h
    faces = nodes + h / 2
    r_faces = R * faces / (1 - faces)
    enclosed = charge * np.minimum(1, (r_faces / 0.2)**3)
    node_charge = np.diff(np.concatenate(([0.0], enclosed)))
    permittivity = np.where(faces < 0.5, eps_in, eps_out)
    link = permittivity * R * faces**2 / h
    diagonal = link.copy()
    diagonal[1:] += link[:-1]
    volume = R**3 * nodes**2 / (1 - nodes)**4 * h
    volume[:n // 2] = 0
    volume[n // 2] *= 0.5
    diagonal += eps_out * kappa**2 * volume
    bands = np.zeros((3, n))
    bands[0, 1:] = -link[:-1]
    bands[1] = diagonal
    bands[2, :-1] = -link[:-1]
    potential = solve_banded((1, 1), bands, K * node_charge)
    energy = 0.5 * np.dot(node_charge, potential)
    return energy, potential


main_loss = loss(R, eps)

# Total energies from Poisson's equation, with different cluster interiors.
solver_losses = []
for eps_in in (1.0, 4.0, 10.0):
    isolated, phi_isolated = radial_solution(eps_in, 1.0)
    embedded, phi_embedded = radial_solution(eps_in, eps)
    solver_losses.append(isolated - embedded)
    shift = (phi_embedded - phi_isolated)[:1001]
    assert np.ptp(shift) < 1e-8
    assert abs(shift[0] + 2 * main_loss) < 1e-5
assert np.allclose(solver_losses, main_loss, atol=1e-5, rtol=0)
double_numeric = (radial_solution(4, 1, charge=2)[0]
                  - radial_solution(4, eps, charge=2)[0])
assert abs(double_numeric - loss(R, eps, 2)) < 4e-5

# Field energy in SI units, integrated over x = radius/R.
radius_m = R * 1e-9


def field_energy_difference(x):
    r = x * radius_m
    displacement_field = const.e / (4 * np.pi * r**2)
    density = displacement_field**2 / (2 * const.epsilon_0)
    return density * (1 - 1 / eps) * 4 * np.pi * r**2 * radius_m / const.e


field_loss = quad(field_energy_difference, 1, np.inf)[0]
assert abs(field_loss - main_loss) < 1e-8


# Displaced charge: match potential and normal D on the sphere numerically.
def displaced_numeric(eps_in, eps_out, x, max_l=20):
    cosine = np.polynomial.legendre.leggauss(50)[0]
    distance = np.sqrt(1 + x*x - 2*x*cosine)
    orders = np.arange(max_l + 1)
    p = np.array([eval_legendre(l, cosine) for l in orders]).T
    matrix = np.block([[p, -p],
                       [eps_in * p * orders, eps_out * p * (orders + 1)]])
    right = np.concatenate((-1 / (eps_in * distance),
                            (1 - x * cosine) / distance**3))
    coefficients = np.linalg.lstsq(matrix, right, rcond=None)[0]
    return K / (2 * R) * np.sum(coefficients[:max_l + 1] * x**orders)


def displaced_series(eps_in, eps_out, x):
    l = np.arange(80)
    factor = (l + 1) * (eps_in - eps_out)
    factor = factor / (eps_in * ((l + 1) * eps_out + l * eps_in))
    return K / (2 * R) * np.sum(factor * x**(2 * l))


displaced_losses = {}
for eps_in in (1.0, 10.0):
    x = displacement / R
    numeric = [displaced_numeric(eps_in, out, x) for out in (1.0, eps)]
    series = [displaced_series(eps_in, out, x) for out in (1.0, eps)]
    assert np.allclose(numeric, series, atol=1e-8, rtol=0)
    displaced_losses[eps_in] = numeric[0] - numeric[1]

# Film in vacuum: match each in-plane Fourier component at the surfaces.
beta = (eps - 1) / (eps + 1)
film_rise = -K * np.log(1 - beta) / (eps * thickness)


def film_component(k):
    matrix = [[np.cosh(k), -eps], [np.sinh(k), 1.0]]
    right = [-np.exp(-k), np.exp(-k)]
    return np.linalg.solve(matrix, right)[0]


film_integral = quad(film_component, 0, 15, limit=200)[0]
film_numeric = K / (eps * thickness) * film_integral
assert abs(film_numeric - film_rise) < 1e-8

# Linear Debye screening by mobile carriers outside the cluster.
thermal_energy = const.k * temperature / const.e
carriers_nm3 = carriers_cm3 * 1e-21
kappa = np.sqrt(4 * np.pi * K * carriers_nm3 / (eps * thermal_energy))
carrier_lowering = K * kappa / (2 * eps * (1 + kappa * R))
carrier_numeric = (radial_solution(4, eps)[0]
                   - radial_solution(4, eps, kappa=kappa)[0])
assert abs(carrier_numeric / carrier_lowering - 1) < 2e-3

boundary_energy = K / (eps * R)
field_MV_cm = 10 * K / (eps * R**2)
hartree_eV = const.physical_constants["Hartree energy in eV"][0]

print(f"Cluster radius: {R:.2f} nm")
print(f"Static relative permittivity: {eps:.1f}")
print(f"Coulomb constant K: {K:.5f} eV nm")
print(f"Prefactor K/(2R): {K/(2*R):.4f} eV")
print(f"Screening factor 1-1/eps: {1-1/eps:.3f}")
print(f"Lost stabilization, formula: {main_loss:.4f} eV")
print(f"Lost stabilization, formula: {main_loss/hartree_eV:.5f} hartree")
print(f"Lost stabilization, field quadrature: {field_loss:.4f} eV")
for eps_in, value in zip((1, 4, 10), solver_losses):
    print(f"Poisson loss, interior permittivity {eps_in}: {value:.4f} eV")
print(f"Uniform potential shift inside: {shift[0]:.4f} V")
print(f"Loss for a doubly charged cluster: {loss(R, eps, 2):.4f} eV")
print(f"Loss if 1 nm were the diameter: {loss(R/2, eps):.4f} eV")
print(f"Electronic relative permittivity: {eps_electronic:.1f}")
print(f"Loss with electronic screening: {loss(R, eps_electronic):.4f} eV")
for radius in (0.9, 1.1):
    print(f"Loss for radius {radius:.1f} nm: {loss(radius, eps):.4f} eV")
for value in (8.0, 12.0):
    print(f"Loss for permittivity {value:.0f}: {loss(R, value):.4f} eV")
print(f"Charge displacement: {displacement:.2f} nm")
for eps_in, value in displaced_losses.items():
    print(f"Displaced loss, interior permittivity {eps_in:.0f}: {value:.4f} eV")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Energy rise from film surfaces: {film_rise:.5f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal_energy:.5f} eV")
print(f"Carrier density: {carriers_cm3:.1e} cm^-3")
print(f"Debye length: {1/kappa:.2f} nm")
print(f"Linear carrier lowering, formula: {carrier_lowering:.5f} eV")
print(f"Linear carrier lowering, Poisson: {carrier_numeric:.5f} eV")
print(f"Potential energy at R in continuum: {boundary_energy:.4f} eV")
print(f"That energy divided by kT: {boundary_energy/thermal_energy:.2f}")
print(f"Field just outside R: {field_MV_cm:.3f} MV/cm")
print("finished without a failed check")
```

Printed output:

```
Cluster radius: 1.00 nm
Static relative permittivity: 10.0
Coulomb constant K: 1.43996 eV nm
Prefactor K/(2R): 0.7200 eV
Screening factor 1-1/eps: 0.900
Lost stabilization, formula: 0.6480 eV
Lost stabilization, formula: 0.02381 hartree
Lost stabilization, field quadrature: 0.6480 eV
Poisson loss, interior permittivity 1: 0.6480 eV
Poisson loss, interior permittivity 4: 0.6480 eV
Poisson loss, interior permittivity 10: 0.6480 eV
Uniform potential shift inside: -1.2960 V
Loss for a doubly charged cluster: 2.5919 eV
Loss if 1 nm were the diameter: 1.2960 eV
Electronic relative permittivity: 3.5
Loss with electronic screening: 0.5143 eV
Loss for radius 0.9 nm: 0.7200 eV
Loss for radius 1.1 nm: 0.5891 eV
Loss for permittivity 8: 0.6300 eV
Loss for permittivity 12: 0.6600 eV
Charge displacement: 0.30 nm
Displaced loss, interior permittivity 1: 0.7089 eV
Displaced loss, interior permittivity 10: 0.6584 eV
Film thickness: 50.0 nm
Energy rise from film surfaces: 0.00491 eV
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Carrier density: 1.0e+17 cm^-3
Debye length: 11.95 nm
Linear carrier lowering, formula: 0.00556 eV
Linear carrier lowering, Poisson: 0.00556 eV
Potential energy at R in continuum: 0.1440 eV
That energy divided by kT: 5.57
Field just outside R: 1.440 MV/cm
finished without a failed check
```
